# Aligned dopant-vacancy dipoles and the saturating internal bias of a ferroelectric film: test program

```python
"""Equilibrium alignment and internal bias of two-orientation defect dipoles.

Result under test (atomic units, 4*pi*eps0 = 1):
    m   = tanh(p*(E + 4*pi*gamma*P)/kT)     equilibrium alignment
    E_b = 4*pi*gamma*N*p*m                  bias while m is frozen
p = q*d/2: half the dipole change when a vacancy of charge q hops by d along z;
N: dipoles per volume; P: host polarization; E: macroscopic field;
gamma: dimensionless coupling of a dipole to the host polarization.
The host is a quartic Landau ferroelectric. Rates and times are in seconds.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.optimize import brentq, minimize
from scipy.special import xlogy

# One atomic unit expressed in the units used for printing
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
FIELD_MVCM = 10 * HARTREE_EV / BOHR_NM
POL_UCCM2 = 100 * sc.e / (BOHR_NM * 1e-9) ** 2
BOLTZMANN = sc.k / sc.e / HARTREE_EV

# Round model parameters, in the rough regime of a doped hafnia film
P_rem = 20 / POL_UCCM2
E_coer = 1.0 / FIELD_MVCM
E_store = -0.3 / FIELD_MVCM
gamma = 0.01
charge = 2.0
hop = 0.15 / BOHR_NM
density = 0.5 * BOHR_NM**3
film_nm = 10.0
barrier = 1.0 / HARTREE_EV
attempt = 1e13
T_room, T_hot = 300.0, 358.0
sweep_max = 2.0 / FIELD_MVCM

coupling = 4 * np.pi * gamma
dipole = charge * hop / 2
stiffness = 1.5 * np.sqrt(3) * E_coer / P_rem
bias_limit = coupling * density * dipole


def host_energy(P):
    return stiffness * (-P**2 / 2 + P**4 / (4 * P_rem**2))


def host_slope(P):
    return stiffness * (-P + P**3 / P_rem**2)


def alignment(P, E, T, c=coupling):
    return np.tanh(dipole * (E + c * P) / (BOLTZMANN * T))


def bias(P, E, T, c=coupling):
    return c * density * dipole * alignment(P, E, T, c)


def stored_state(T):
    """Self-consistent polarization and alignment of the stored + state."""
    P = brentq(lambda x: host_slope(x) - E_store - bias(x, E_store, T),
               0.8 * P_rem, 1.5 * P_rem, xtol=1e-15)
    return P, alignment(P, E_store, T)


def partition_energy(P, E, T, c):
    """Defect free energy density from the sum over the two vacancy sites."""
    sites = np.array([-hop / 2, hop / 2])
    weights = np.exp(charge * sites * (E + c * P) / (BOLTZMANN * T))
    return -density * BOLTZMANN * T * np.log(weights.sum())


def bias_from_sum(P, E, T, c=coupling):
    h = 1e-3 * P_rem
    return -(partition_energy(P + h, E, T, c)
             - partition_energy(P - h, E, T, c)) / (2 * h)


def hop_rates(local_field, T):
    x = dipole * local_field
    return (attempt * np.exp(-(barrier - x) / (BOLTZMANN * T)),
            attempt * np.exp(-(barrier + x) / (BOLTZMANN * T)))


def relaxation_time(local_field, T):
    kT = BOLTZMANN * T
    return np.exp(barrier / kT) / (2 * attempt * np.cosh(dipole * local_field / kT))


def switching_fields(T, seconds_per_step, m):
    """Follow the local energy minimum during field sweeps; dipoles may hop."""
    grid = np.linspace(-1.6, 1.6, 3201) * P_rem
    host = host_energy(grid)
    i = int(np.argmin(abs(grid - P_rem)))
    path = np.concatenate([np.linspace(0, -1, 1001), np.linspace(-1, 1, 2001),
                           np.linspace(1, -1, 2001), np.linspace(-1, 1, 2001)])
    crossings = []
    for E in path * sweep_max:
        up, down = hop_rates(E + coupling * grid[i], T)
        target = (up - down) / (up + down)
        m = target + (m - target) * np.exp(-(up + down) * seconds_per_step)
        g = host - E * grid - density * dipole * m * (E + coupling * grid)
        before = grid[i]
        while i < len(g) - 1 and g[i + 1] < g[i]:
            i += 1
        while i > 0 and g[i - 1] < g[i]:
            i -= 1
        if before * grid[i] < 0:
            crossings.append(E)
    assert len(crossings) == 4
    return crossings[-2], crossings[-1]


# Bias formula against the derivative of the explicit partition sum
weak_gamma = 0.001
cases = [(gamma, 0.0), (-gamma, 0.0), (weak_gamma, E_store), (gamma, E_store)]
case_bias = []
for g_value, E in cases:
    c = 4 * np.pi * g_value
    numeric = bias_from_sum(P_rem, E, T_room, c)
    assert abs(numeric / bias(P_rem, E, T_room, c) - 1) < 1e-4
    case_bias.append(numeric)
assert case_bias[0] > 0 and abs(case_bias[1] / case_bias[0] - 1) < 1e-8
assert case_bias[2] < 0 < case_bias[3]
gamma_threshold = abs(E_store) / (4 * np.pi * P_rem)
assert weak_gamma < gamma_threshold < gamma

# Weak-alignment law and saturation, again from the partition sum
P_small = 0.02 * P_rem
weak_law = density * (coupling * dipole) ** 2 * P_small / (BOLTZMANN * T_room)
assert abs(bias_from_sum(P_small, 0, T_room) / weak_law - 1) < 2e-3
assert abs(bias_from_sum(10 * P_rem, 0, T_room) / bias_limit - 1) < 1e-6

# Self-consistent state against minimization of the full enthalpy
P_room, m_room = stored_state(T_room)
P_hot, m_hot = stored_state(T_hot)
bias_room, bias_hot = bias_limit * m_room, bias_limit * m_hot


def scaled_enthalpy(v):
    P, m = v[0] * P_rem, v[1]
    if abs(m) >= 1:
        return np.inf
    entropy = -xlogy((1 + m) / 2, (1 + m) / 2) - xlogy((1 - m) / 2, (1 - m) / 2)
    g = (host_energy(P) - E_store * P
         - density * dipole * m * (E_store + coupling * P)
         - density * BOLTZMANN * T_room * entropy)
    return g / (stiffness * P_rem**2)


best = minimize(scaled_enthalpy, [1.0, 0.5], method="Nelder-Mead",
                options={"xatol": 1e-9, "fatol": 1e-15, "maxiter": 2000})
assert abs(best.x[0] - P_room / P_rem) < 1e-5
assert abs(best.x[1] - m_room) < 1e-5

# Kinetics: stationary state and zero crossing after reversal
F_room = E_store + coupling * P_room
F_hot = E_store + coupling * P_hot
tau_room = relaxation_time(F_room, T_room)
tau_hot = relaxation_time(F_hot, T_hot)
up, down = hop_rates(-F_room, T_room)
master = np.array([[-down, up], [down, -up]])
start = np.array([(1 + m_room) / 2, (1 - m_room) / 2])
middle = expm(master * tau_room * np.log(2)) @ start
late = expm(master * tau_room * 40) @ start
assert abs(middle[0] - middle[1]) < 1e-9
assert abs(late[0] - late[1] + m_room) < 1e-9

# Loops: frozen dipoles shift the loop, mobile dipoles leave it centred.
# The tolerance covers the finite field step of the sweep (0.002 MV/cm).
period = 1e-3
slow_step = 1e5
frozen_down, frozen_up = switching_fields(T_room, period / 4000, m_room)
mobile_down, mobile_up = switching_fields(T_room, slow_step, m_room)
frozen_centre = (frozen_down + frozen_up) / 2
mobile_centre = (mobile_down + mobile_up) / 2
field_tolerance = 0.003 / FIELD_MVCM
assert abs(frozen_centre + bias_room) < field_tolerance
assert abs((frozen_up - frozen_down) / 2 - E_coer) < field_tolerance
assert abs(mobile_centre) < field_tolerance

# Energy separation of the two host states at zero field, dipoles frozen
fine = np.linspace(0.7, 1.3, 60001) * P_rem
plus = (host_energy(fine) - bias_room * fine).min()
minus = (host_energy(fine) + bias_room * fine).min()
separation = minus - plus
assert abs(separation / (2 * P_rem * bias_room) - 1) < 0.01

# Neglected effect: screened random fields of neighbouring dipoles
permittivity = 30.0
closest, radius = 0.36 / BOHR_NM, 4.0 / BOHR_NM
rng = np.random.default_rng(7)
count = int(round(density * 4 * np.pi / 3 * (radius**3 - closest**3)))
shape = (6000, count)
r_cubed = closest**3 + rng.random(shape) * (radius**3 - closest**3)
cosine = rng.uniform(-1, 1, shape)
sign = np.where(rng.random(shape) < (1 + m_room) / 2, 1, -1)
random_field = (sign * dipole * (3 * cosine**2 - 1)
                / (permittivity * r_cubed)).sum(axis=1)
mean_field = 4 * np.pi * density * dipole * m_room / (3 * permittivity)
m_random = alignment(P_room, E_store + mean_field + random_field, T_room).mean()
low, high = np.percentile(random_field, [25, 75])

# Neglected effects: trapped charge, warm polarization loss, tunnelling
trap_cm2, layer_nm, layer_eps = 5e12, 0.5, 10.0
trap_sheet = trap_cm2 * 1e-14 * BOHR_NM**2
trap_volt = 4 * np.pi * trap_sheet * (layer_nm / BOHR_NM) / layer_eps * HARTREE_EV
trap_field = 10 * trap_volt / film_nm
bias_less_P = bias(0.9 * P_hot, E_store, T_hot)
oxygen_mass = 16 * sc.atomic_mass / sc.m_e
path_nm = 0.26
tunnel_exponent = np.pi / 2 * np.sqrt(2 * oxygen_mass * barrier) * path_nm / BOHR_NM
thermal_exponent = barrier / (BOLTZMANN * T_room)
assert tunnel_exponent > thermal_exponent
breakdown = 4.0 / FIELD_MVCM
cation_density = 29.0


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


M = FIELD_MVCM
show("Input remanent polarization", P_rem * POL_UCCM2, "uC/cm2")
show("Input host coercive field", E_coer * M, "MV/cm")
show("Input storage field", E_store * M, "MV/cm")
show("Input coupling gamma", gamma)
show("Input vacancy charge", charge, "e")
show("Input hop length along z", hop * BOHR_NM, "nm")
show("Input dipole density", density / BOHR_NM**3, "nm^-3")
show("Input film thickness", film_nm, "nm")
show("Input hop barrier", barrier * HARTREE_EV, "eV")
show("Input attempt rate", attempt, "1/s")
show("Dipole p", dipole * BOHR_NM, "e nm")
show("Share of cations (29 per nm3, rough)", 100 * density / BOHR_NM**3 / cation_density, "%", 2)
show("Host permittivity from Landau curve", 1 + 4 * np.pi / (2 * stiffness), "", 3)
show("Polarization part of local field at P_r", coupling * P_rem * M, "MV/cm")
show("Stored polarization, 300 K", P_room * POL_UCCM2, "uC/cm2")
show("Local field in stored state, 300 K", F_room * M, "MV/cm")
show("Orientation splitting 2pF, 300 K", 2 * dipole * F_room * HARTREE_EV, "eV")
show("Thermal energy, 300 K", BOLTZMANN * T_room * HARTREE_EV, "eV")
show("Alignment m, 300 K", m_room)
show("Alignment m with P = P_r, 300 K", alignment(P_rem, E_store, T_room))
show("Saturation bias", bias_limit * M, "MV/cm")
show("Internal bias, 300 K", bias_room * M, "MV/cm")
show("Internal bias, 300 K, converted", bias_room * M / 100, "V/angstrom")
show("Voltage shift across the film alone, 300 K", bias_room * M * film_nm / 10, "V")
show("Alignment m, 358 K", m_hot)
show("Internal bias, 358 K", bias_hot * M, "MV/cm")
show("Reorientation time, 300 K", tau_room, "s", 3)
show("Reorientation time, 358 K", tau_hot, "s", 3)
show("Bias zero crossing after reversal at fixed local field, 300 K", tau_room * np.log(2), "s", 3)
show("Fast loop period", period, "s")
show("Fast loop lower switching field", frozen_down * M, "MV/cm")
show("Fast loop upper switching field", frozen_up * M, "MV/cm")
show("Fast loop centre", frozen_centre * M, "MV/cm", 3)
show("Slow loop time per field step", slow_step, "s")
print(f"Slow loop centre: {abs(mobile_centre * M):.3f} MV/cm (magnitude)")
show("Slow loop half width, including numerical step lag", (mobile_up - mobile_down) / 2 * M, "MV/cm")
show("Frozen energy separation of states", separation * HARTREE_EV / BOHR_NM**3, "eV/nm3", 3)
show("Threshold gamma for bias reversal", gamma_threshold, "", 3)
show("Bias at gamma = 0.001, P = P_r, 300 K", case_bias[2] * M, "MV/cm", 3)
for P_value in (5, 10, 20, 40, 80):
    b = bias_from_sum(P_value / POL_UCCM2, 0, T_room)
    print(f"Bias at E_s=0, 300 K, P={P_value} uC/cm2: {b * M:.4f} MV/cm")
show("Random dipole field, half quartile range", (high - low) / 2 * M, "MV/cm", 2)
show("Mean field of other dipoles", mean_field * M, "MV/cm", 2)
show("Alignment with dipole fields, 300 K", m_random, "", 2)
show("Trapped charge assumed (rough)", trap_cm2, "cm^-2", 2)
show("Bias from trapped charge", trap_field, "MV/cm", 2)
show("Bias at 358 K if P falls by 10 %", bias_less_P * M, "MV/cm", 3)
show("Tunnelling exponent of oxygen hop", tunnel_exponent, "", 3)
show("Thermal exponent of hop, 300 K", thermal_exponent, "", 3)
show("Peak sweep field", sweep_max * M, "MV/cm")
show("Peak field / breakdown (4 MV/cm, rough)", sweep_max / breakdown, "", 2)
print("verified")
```

Running it gives:

```
Input remanent polarization: 20 uC/cm2
Input host coercive field: 1 MV/cm
Input storage field: -0.3 MV/cm
Input coupling gamma: 0.01
Input vacancy charge: 2 e
Input hop length along z: 0.15 nm
Input dipole density: 0.5 nm^-3
Input film thickness: 10 nm
Input hop barrier: 1 eV
Input attempt rate: 1e+13 1/s
Dipole p: 0.15 e nm
Share of cations (29 per nm3, rough): 1.7 %
Host permittivity from Landau curve: 44.5
Polarization part of local field at P_r: 2.259 MV/cm
Stored polarization, 300 K: 19.22 uC/cm2
Local field in stored state, 300 K: 1.87 MV/cm
Orientation splitting 2pF, 300 K: 0.0561 eV
Thermal energy, 300 K: 0.02585 eV
Alignment m, 300 K: 0.7951
Alignment m with P = P_r, 300 K: 0.8133
Saturation bias: 0.1357 MV/cm
Internal bias, 300 K: 0.1079 MV/cm
Internal bias, 300 K, converted: 0.001079 V/angstrom
Voltage shift across the film alone, 300 K: 0.1079 V
Alignment m, 358 K: 0.7196
Internal bias, 358 K: 0.09766 MV/cm
Reorientation time, 300 K: 1.91e+03 s
Reorientation time, 358 K: 4.15 s
Bias zero crossing after reversal at fixed local field, 300 K: 1.32e+03 s
Fast loop period: 0.001 s
Fast loop lower switching field: -1.108 MV/cm
Fast loop upper switching field: 0.894 MV/cm
Fast loop centre: -0.107 MV/cm
Slow loop time per field step: 1e+05 s
Slow loop centre: 0.000 MV/cm (magnitude)
Slow loop half width, including numerical step lag: 1.028 MV/cm
Frozen energy separation of states: 0.0269 eV/nm3
Threshold gamma for bias reversal: 0.00133
Bias at gamma = 0.001, P = P_r, 300 K: -0.000583 MV/cm
Bias at E_s=0, 300 K, P=5 uC/cm2: 0.0429 MV/cm
Bias at E_s=0, 300 K, P=10 uC/cm2: 0.0781 MV/cm
Bias at E_s=0, 300 K, P=20 uC/cm2: 0.1173 MV/cm
Bias at E_s=0, 300 K, P=40 uC/cm2: 0.1343 MV/cm
Bias at E_s=0, 300 K, P=80 uC/cm2: 0.1357 MV/cm
Random dipole field, half quartile range: 0.16 MV/cm
Mean field of other dipoles: 0.12 MV/cm
Alignment with dipole fields, 300 K: 0.8
Trapped charge assumed (rough): 5e+12 cm^-2
Bias from trapped charge: 0.045 MV/cm
Bias at 358 K if P falls by 10 %: 0.0902 MV/cm
Tunnelling exponent of oxygen hop: 357
Thermal exponent of hop, 300 K: 38.7
Peak sweep field: 2 MV/cm
Peak field / breakdown (4 MV/cm, rough): 0.5
verified
```
